Dear Ingrid,

At zero drain bias the channel of a junction field-effect transistor is a resistor, and its drain current noise is $4kT g_{d0}$, with $g_{d0}$ the channel conductance at that point. The question is how this noise responds when one condition is changed: the drain bias, the gate bias, the temperature, the thickness or doping of the channel, or its length. 

\paragraph{Model and conventions.}
The channel is n-type and uniformly doped, with donor density $N$, thickness $a$, width $Z$ and length $L$. A gate on one side depletes it abruptly. The coordinate $x$ runs from source to drain, $V(x)$ is the channel potential relative to the source, and $I_D$ is counted positive into the drain. The gate voltage $V_G$ is also relative to the source, so a more negative $V_G$ means more depletion. With $\mu$ the mobility, $q$ the elementary charge and $\varepsilon$ the permittivity, the gradual-channel approximation gives
\begin{equation}
I_D = g(V)\,\frac{dV}{dx},\qquad
g(V)=g_0\left(1-\sqrt{\frac{V+V_{bi}-V_G}{V_p}}\right),
\label{eq:g}
\end{equation}
where $g_0=q\mu NZa$, $V_p=qNa^2/(2\varepsilon)$, and $V_{bi}$ is the built-in potential. Note that $g$ is a conductance times a length. The mobility does not depend on the field. Each slice of channel has the thermal noise of a resistor at temperature $T$, and no other noise source is included. The frequency is low enough for the current to be the same at every $x$ and for $hf\ll kT$. Spectral densities are one-sided.

Two abbreviations help:
\begin{equation}
s=\sqrt{\frac{V_{bi}-V_G}{V_p}},\qquad
d=\sqrt{\frac{V_D+V_{bi}-V_G}{V_p}},\qquad 0<s\le d\le 1 .
\end{equation}
They are the depleted fractions of the channel thickness at the source and at the drain. Hence $g_{d0}=(g_0/L)(1-s)$, and saturation begins at $d=1$.

For numbers I use a model device with assumed values $V_p=4$~V, $V_{bi}=0.8$~V and $g_0/L=4$~mA/V. At $V_G=0$ and $T=300$~K it has $s=0.447$ and $g_{d0}=2.21$~mA/V. The noise at zero drain bias is then $36.6$~pA$^2$/Hz. I call this the reference noise.

\paragraph{The noise as a weighted mean.}
Let a local noise current $\xi(x,t)$ act in the channel. It perturbs the potential by $v$ and the drain current by $i$. To first order, equation (\ref{eq:g}) gives
\begin{equation}
i=\frac{d}{dx}\bigl[g(V)\,v\bigr]+\xi .
\end{equation}
The terminals are held at fixed voltages, so $v$ vanishes at both ends. Integration over the channel leaves $iL=\int_0^L\xi\,dx$. A slice of length $\Delta x$ has conductance $g/\Delta x$ and noise $4kTg/\Delta x$, and different slices are independent. Therefore
\begin{equation}
S_{id}=\frac{4kT}{L^2}\int_0^L g\,dx
=\frac{4kT}{L^2I_D}\int_0^{V_D}g^2\,dV ,
\label{eq:S}
\end{equation}
where $dx=g\,dV/I_D$ was used. Since $LI_D=\int_0^{V_D}g\,dV$, the same result reads
\begin{equation}
S_{id}=\frac{4kT}{L}\,\bar g,\qquad
\bar g=\frac{\int_0^{V_D}g^2\,dV}{\int_0^{V_D}g\,dV}.
\label{eq:mean}
\end{equation}
So $\bar g$ is the mean of $g$ over the channel potentials, with $g$ itself as the weight. When $V_D\to0$, the interval shrinks to the source potential, $\bar g\to g(0)$, and $S_{id}\to4kTg_{d0}$. The linear-region limit thus agrees with Nyquist's theorem for the whole channel.

\paragraph{First change: a small drain bias.}
Suppose you apply $V_D=0.2$~V. The new potentials in the mean belong to a more depleted channel, so their $g$ is smaller and the noise must fall.

The size follows from a comparison with the gate. Equation (\ref{eq:g}) contains $V-V_G$, so raising the local channel potential has the same effect on $g$ as lowering the gate voltage by that amount. A drain bias $V_D$ therefore acts like a gate step of $-V_D$ at the drain end and no step at the source. To first order the mean step is half of $-V_D$. The fall should be half of what a gate step of $-V_D$ would produce.

Now the calculation. With $u=\sqrt{(V+V_{bi}-V_G)/V_p}$ we have $dV=2V_pu\,du$, and the two integrals become
\begin{align}
J_1&=\int_s^d2u(1-u)\,du=d^2-s^2-\tfrac23(d^3-s^3),\\
J_2&=\int_s^d2u(1-u)^2du=d^2-s^2-\tfrac43(d^3-s^3)+\tfrac12(d^4-s^4).
\end{align}
The ratio to the reference noise is
\begin{equation}
\gamma=\frac{S_{id}}{4kTg_{d0}}=\frac{J_2}{(1-s)J_1}
=1-\frac{V_D}{4s(1-s)V_p}+O(V_D^2).
\label{eq:gamma}
\end{equation}
A gate step of $-V_D$ at zero drain bias changes $g_{d0}$ by the relative amount $-V_D/[2s(1-s)V_p]$ to first order, which confirms the factor of one half. For our device the linear term predicts a fall of $5.06$\%, and the full ratio gives $4.78$\%.

The linear term also tells you how small the drain bias must be. To first order, a fall of one per cent is reached at $V_D=39.6$~mV. Since $s(1-s)$ is largest at $s=1/2$, a gate bias that depletes half the channel makes the noise least sensitive to a small drain bias, for a given $V_p$.

There are two tempting shortcuts at finite bias. One replaces $g_{d0}$ by the output conductance $g(V_D)/L$, the slope of the drain characteristic. This samples the drain end alone, and its first-order fall is twice too large. The other uses the ratio $I_D/V_D$, the unweighted mean of $g$ divided by $L$. It has the correct first-order fall. Beyond that it lies below $S_{id}/4kT$, because the Cauchy--Schwarz inequality gives $(\int g\,dV)^2\le V_D\int g^2\,dV$. Relative to $g_{d0}$, the output conductance is $0.905$, the ratio $I_D/V_D$ is $0.951$, and the noise is $0.952$.

\paragraph{Second change: drain bias up to saturation.}
Now raise $V_D$ to the edge of saturation, $V_D=3.20$~V. The noise continues to fall, since each added potential has a smaller $g$ than the mean so far. It does not fall to zero, although the output conductance does. The pinched end has a small $g$, and therefore a small weight, while the source end keeps its conductance.

The fall should also slow down on the way. Differentiating equation (\ref{eq:mean}) gives
\begin{equation}
\frac{d\bar g}{dV_D}=-\,\frac{g(V_D)\,[\bar g-g(V_D)]}{\int_0^{V_D}g\,dV},
\end{equation}
which is negative below saturation and vanishes at pinch-off, where $g(V_D)=0$. I would therefore expect most of the reduction in the first half of the voltage range.

For the calculation, set $d=1$. The integrals factor into
\begin{equation}
J_1=\tfrac13(1-s)^2(1+2s),\qquad
J_2=\tfrac16(1-s)^3(1+3s),
\end{equation}
and equation (\ref{eq:gamma}) becomes
\begin{equation}
\gamma=P=\frac{1+3s}{2(1+2s)} .
\label{eq:P}
\end{equation}
Because $dP/ds=1/[2(1+2s)^2]$ is positive, $P$ rises from $1/2$ at $s\to0$ to $2/3$ at $s\to1$. The upper limit can be understood directly. When $s$ is close to 1, $g$ is nearly linear in the voltage remaining before pinch-off, and the weighted mean of a linear fall to zero is $(1/3)/(1/2)=2/3$ of its starting value.

Our device has $P=0.618$. Its noise falls by $38.2$\%, to $22.6$~pA$^2$/Hz. Half way to saturation in voltage the fall is already $28.0$\%, so the first half does bring most of it.

Equation (\ref{eq:P}) can also be expressed through the transconductance $g_m=\partial I_D/\partial V_G$. The saturated current is $I_D=(g_0V_p/3L)(1-3s^2+2s^3)$, and its derivative is $g_m=(g_0/L)(1-s)$. This equals $g_{d0}$ at the same gate voltage. Hence $S_{id}=4kTg_mP$ in saturation, and $g_m$ measured there may serve as $g_{d0}$ within this model.

\paragraph{Third change: a more negative gate.}
Return to zero drain bias and lower the gate by $1$~V. The depletion region widens everywhere, $g_{d0}$ falls, and the noise falls in proportion. A tangent at the starting point should overestimate the effect: the depletion width grows as the square root of the voltage, so each further step removes less channel than the one before.

The tangent gives a fall of $50.6$\%. The full calculation has $s$ rising to $0.671$ and gives $40.5$\%.

What if the same gate step is made with the drain kept at the edge of saturation? Two factors then compete in $4kTg_{d0}P$: $g_{d0}$ falls and $P$ rises. Since $P$ can move only between $1/2$ and $2/3$, it is the weaker partner to suspect first, but the sign deserves a derivative:
\begin{equation}
\frac{d}{ds}\bigl[(1-s)P\bigr]=-\,\frac{3s(1+s)}{(1+2s)^2}<0 .
\end{equation}
The noise still falls, by a smaller fraction than at zero drain bias. Relative to the saturated noise at $V_G=0$, the fall is $38.0$\%.

\paragraph{Fourth change: a warmer channel.}
Go back to $V_G=0$ and zero drain bias, and heat the device from $300$ to $360$~K. The factor $T$ in $4kTg_{d0}$ suggests more noise. The conductance contains the mobility, however, and a mobility that drops on heating pulls the other way. Which effect wins depends on how steeply it drops.

Let $\mu\propto T^{-r}$, with an assumed exponent $r=1.5$, and hold $N$, $V_{bi}$ and $\varepsilon$ fixed so that $s$ does not move. Then
\begin{equation}
S_{id}\propto T^{\,1-r}.
\end{equation}
For $r<1$ heating raises the current noise, for $r=1$ it leaves it unchanged, and for $r>1$ it lowers it. With our exponent the noise falls by $8.71$\%. Had the mobility stayed constant, it would have risen by $20.0$\%.

The sign depends on what your amplifier reads. With the drain open for alternating current, the voltage noise at zero bias is $S_{id}/g_{d0}^2=4kT/g_{d0}$, which varies as $T^{1+r}$. Both factors now act together, and this reading rises by $57.7$\%.

\paragraph{Fifth change: a thicker or more heavily doped channel.}
Let the thickness $a$ increase by $10$\%, with all else fixed and the drain again at zero bias. The depletion width at the source depends on $N$ and on $V_{bi}-V_G$, but not on $a$. All the added thickness therefore conducts. It is added to an open channel that is thinner than $a$, so the noise must rise by more than $10$\%.

The open thickness is $a(1-s)$, hence
\begin{equation}
\frac{\Delta S_{id}}{S_{id}}=\frac{1}{1-s}\,\frac{\Delta a}{a},
\end{equation}
which gives $18.1$\%.

If instead $N$ increases by the same percentage, at fixed $\mu$ and $V_{bi}$, there are more carriers per volume and the depletion region also shrinks. The rise should again exceed $10$\%. For small changes,
\begin{equation}
\frac{\Delta S_{id}}{S_{id}}\simeq\frac{2-s}{2(1-s)}\,\frac{\Delta N}{N},
\end{equation}
whose coefficient lies between 1 and that for the thickness. The finite step gives $14.1$\%. Equal percentage errors in thickness and doping therefore do not have equal weight in the predicted noise: the thickness counts more.

\paragraph{Sixth change: a longer channel.}
Double $L$ at fixed terminal voltages. The mean $\bar g$ in equation (\ref{eq:mean}) is taken over potentials and does not contain $L$. The prefactor does, so the current noise halves, both at zero drain bias and at any drain bias up to saturation. The ratio $\gamma$ stays as it was. At zero bias the open-circuit voltage noise doubles.

\paragraph{Telling two changes apart.}
A drop in current noise does not by itself reveal its cause. Bringing the drain to the edge of saturation multiplies the reference noise by $P$. A gate step at zero drain bias has the same effect when the new depleted fraction is
\begin{equation}
s'=1-(1-s)P ,
\end{equation}
which here requires lowering the gate by $V_p(s'^2-s^2)=0.934$~V. The two noise readings are then equal. To separate them, divide each by $4kTg_{d0}$, with $g_{d0}$ measured at zero drain bias and at the gate voltage of that noise reading. The gate step gives 1, because the channel is still a resistor in equilibrium. The saturated channel gives $P=0.618$.

Henrik